# Remote scattering in gate stacks of equal equivalent oxide thickness

**Q:** I have two SiO2/HfO2 gate stacks on silicon. A has 0.50 nm of SiO2 and 2.564 nm of HfO2; B has 0.70 nm and 1.538 nm. Both have an equivalent oxide thickness (EOT) of 1.00 nm and the same capacitance, 3.45 µF/cm². Electrically the channel sees the same insulator, so the same charge at the SiO2/HfO2 interface should scatter its electrons equally. Is that wrong?

**A:** The capacitances are indeed equal. With relative permittivities $\epsilon_1=3.9$ for SiO2 and $\epsilon_2=20$ for HfO2, and thicknesses $t_1,t_2$,

$$t_E=t_1+\frac{\epsilon_1}{\epsilon_2}t_2,\qquad C=\frac{\epsilon_0\epsilon_1}{t_E}.$$

A gives $0.50+(3.9/20)\,2.564=1.00$ nm, and B gives $0.70+(3.9/20)\,1.538=1.00$ nm.

But capacitance describes a uniform voltage applied between the two ends of the stack. Your scatterers sit inside it, and their potential varies along the channel. That is a different electrostatic problem.

**Q:** Then solve it. What potential does a charge at the inner interface produce at the silicon surface?

**A:** Let $z$ point from silicon to gate, with silicon at $z<0$ and an ideal metal, $\phi=0$, at $z=t_1+t_2$. Put a sheet charge $\sigma e^{i\mathbf q\cdot\mathbf r}$ at $z=t_1$. Away from charge $\phi''=q^2\phi$. For now, leave out the channel electrons.

In HfO2 the solution vanishing at the metal is $\phi(t_1)\sinh[q(t_1+t_2-z)]/\sinh(qt_2)$. Since $D_z=-\epsilon_0\epsilon\phi'$, just above the charge

$$D_z(t_1^+)=\epsilon_0qZ\,\phi(t_1),\qquad Z=\epsilon_2\coth(qt_2).$$

In silicon, of permittivity $\epsilon_s=11.7$, $\phi=\phi_0e^{qz}$. Continuity of $\phi$ and $D_z$ at $z=0$ gives in SiO2

$$\phi=\phi_0\left[\cosh qz+\frac{\epsilon_s}{\epsilon_1}\sinh qz\right].$$

Write $c=\cosh qt_1$ and $s=\sinh qt_1$. Then

$$\phi(t_1)=\phi_0\left(c+\frac{\epsilon_s}{\epsilon_1}s\right),\qquad D_z(t_1^-)=-\epsilon_0q\phi_0(\epsilon_1s+\epsilon_sc).$$

Gauss's law, $D_z(t_1^+)-D_z(t_1^-)=\sigma$, yields

$$\phi_0=\frac{\sigma}{\epsilon_0q(X+\epsilon_sW)},\qquad X=Zc+\epsilon_1s,\quad W=c+\frac{Z}{\epsilon_1}s.$$

The two thicknesses do not enter through $t_E$ alone.

**Q:** The channel electrons screen, though. Could they restore the equality?

**A:** They cannot, within linear static screening by one subband. Take the Fang–Howard density $g(z)=\tfrac12b^3z^2e^{bz}$ for $z<0$ and let its shape stay fixed. The remote potential decays into silicon as $e^{qz}$, so its average over the electrons carries the factor

$$F=\int g\,e^{qz}dz=\frac{b^3}{(b+q)^3}.$$

The electrons also act on each other. That needs $H=\iint g(z)g(z')e^{-q|z-z'|}dz\,dz'$. Taking twice the region where one depth exceeds the other, and setting $a=b+q$,

$$H=\frac{3b}{8a}+\frac{3b^2}{8a^2}+\frac{b^3}{4a^3}=\frac{b(8b^2+9bq+3q^2)}{8(b+q)^3}.$$

A unit sheet in silicon produces a direct wave and a wave reflected by the stack. Seen from silicon without remote charge, the stack obeys $D_z(0)=\epsilon_0qY\phi(0)$. The SiO2 solution is then $\phi(0)[\cosh qz-(Y/\epsilon_1)\sinh qz]$. Matching to HfO2 at $t_1$ gives

$$Yc-\epsilon_1s=Z\left(c-\frac{Y}{\epsilon_1}s\right)\quad\Rightarrow\quad Y=\frac XW.$$

For a wave $e^{-qz}+Re^{qz}$ the surface condition is $\epsilon_s(1-R)=Y(1+R)$, so $R=(\epsilon_s-Y)/(\epsilon_s+Y)=-1+2\epsilon_s/(\epsilon_s+Y)$. The averaged potential per unit electron-layer charge is therefore

$$G=\frac{H+RF^2}{2\epsilon_0\epsilon_sq}
=\frac1{\epsilon_0}\left[\frac{H-F^2}{2\epsilon_sq}+\frac{F^2}{q(\epsilon_s+Y)}\right].$$

**Q:** And how much charge do the electrons supply?

**A:** A static potential energy $V$ mixes each state $\mathbf k$ with $\mathbf k\pm\mathbf q$. First-order perturbation theory gives the density change $-\Pi V$, with

$$\Pi=2g_v\int\frac{d^2k}{(2\pi)^2}\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}},$$

where $g_v=2$ valleys and the other 2 is spin. An averaged potential $\bar\phi$ thus induces charge $-e^2\Pi\bar\phi$, and self-consistency reads $\bar\phi=\bar\phi_{\rm ext}-e^2\Pi G\bar\phi$. Define

$$P=\frac{e^2\Pi}{\epsilon_0},\qquad K=1+\frac{P(H-F^2)}{2\epsilon_sq},\qquad S=\epsilon_s+\frac{PF^2}{qK}.$$

Then $1+e^2\Pi G=K+PF^2/[q(\epsilon_s+Y)]=K(S+Y)/(\epsilon_s+Y)$. The bare averaged potential is $F\sigma/[\epsilon_0qW(\epsilon_s+Y)]$. Dividing, and using $WY=X$, I get for one elementary charge the magnitude of the potential energy

$$U(q)=\frac{e^2}{\epsilon_0}\frac FK\frac1{q(X+SW)}.$$

Screening replaces $\epsilon_s$ by $S$ and adds a prefactor. At the same electron and depletion densities, $F$, $K$ and $S$ are common to both stacks. The difference stays in $X$ and $W$.

**Q:** Which stack wins? Perhaps A's thicker HfO2 makes up for its thinner SiO2.

**A:** It makes matters worse. Expand

$$X+SW=(Z+S)c+\left(\epsilon_1+\frac{SZ}{\epsilon_1}\right)s.$$

At fixed $t_E$, increasing $t_1$ increases $c$ and $s$. It also decreases $t_2$, which increases $Z=\epsilon_2\coth(qt_2)$. All coefficients are positive, so the denominator rises and $U$ falls at every $q>0$. The thicker interlayer keeps the charge farther from the channel, and the thinner HfO2 brings the compensating metal closer to the charge. In the limit $t_2\to0$ the charge lies on the metal and its potential vanishes.

**Q:** But long waves should look uniform. Surely the stacks become equivalent as $q\to0$?

**A:** Their response to the gate does. Their response to internal charge does not. For small $q$, $Z\to\epsilon_2/(qt_2)$, $s\to qt_1$, and

$$X\to\frac{\epsilon_2}{qt_2},\qquad W\to1+\frac{\epsilon_2t_1}{\epsilon_1t_2}=\frac{\epsilon_2t_E}{\epsilon_1t_2},\qquad qS\to\frac PK.$$

Hence

$$q(X+SW)\to\frac{\epsilon_2}{t_2}\left(1+\frac{Pt_E}{K\epsilon_1}\right),\qquad
U\to\frac{e^2}{\epsilon_0}\frac{t_2/\epsilon_2}{K+Pt_E/\epsilon_1}.$$

The denominator contains only $t_E$ and channel properties. The numerator is the part of the insulator between charge and gate. The long-wave ratio is $2.564/1.538=1.67$, with or without screening.

The same lever arm sets the flat-band shift, of magnitude $eNt_2/(\epsilon_0\epsilon_2)$ for a remote density $N$ of one sign. With $N=5\times10^{12}$ cm⁻² it is 116 mV in A and 70 mV in B. Equal capacitance does not even guarantee equal threshold voltage.

**Q:** At finite $q$, isn't this just the exponential decay over the extra 0.20 nm?

**A:** No. For 300 K and $5\times10^{12}$ electrons/cm²:

| $q$ (nm⁻¹) | $U_A$ (eV nm²) | $U_B$ (eV nm²) | $U_A/U_B$ | $e^{q(0.20\,\mathrm{nm})}$ |
|---|---|---|---|---|
| 0.1 | 0.275 | 0.167 | 1.65 | 1.02 |
| 0.3 | 0.222 | 0.141 | 1.57 | 1.06 |
| 0.6 | 0.129 | 0.090 | 1.43 | 1.13 |
| 0.9 | 0.070 | 0.051 | 1.37 | 1.20 |

The exponential tends to 1 at small $q$, where the ratio in the table is largest. It misses the gate's position.

It also misses the permittivity steps. With a distant gate, $Z=\epsilon_2$, and the coefficient of $s$ exceeds that of $c$ by $(\epsilon_2-\epsilon_1)(S-\epsilon_1)/\epsilon_1$. This is positive here. A sum $\alpha c+\beta s$ with $\beta>\alpha>0$ grows faster with $t_1$ than $e^{qt_1}$, because its logarithmic derivative exceeds $q$. So even without a nearby gate, the potential falls faster than $e^{-qt_1}$.

**Q:** How does that become a mobility?

**A:** For uncorrelated charges, scattered intensities add. In the Born approximation the golden rule gives the momentum-loss rate

$$\frac1\tau=\frac{2\pi}{\hbar}N\int\frac{d^2k'}{(2\pi)^2}U^2(1-\cos\theta)\,\delta(E'-E).$$

The potential conserves spin and is taken not to change valley, so there is no sum over them. With $E=\hbar^2k^2/2m$, $d^2k'=(m/\hbar^2)dE'\,d\theta$. Folding the angle onto $0<\theta<\pi$ gives

$$\frac1\tau=\frac{Nm}{\pi\hbar^3}\int_0^\pi U^2(q)(1-\cos\theta)\,d\theta,\qquad q=2k\sin\frac\theta2.$$

In a weak field the current is proportional to the sum of $v_x^2\tau(-\partial f/\partial E)$. In two dimensions $v_x^2$ averages to $E/m$ over angle, and the density of states is constant, so

$$\mu=\frac em\frac{\int E\tau(-\partial f/\partial E)\,dE}{\int f\,dE}
=\frac em\frac{\int E\tau(-\partial f/\partial E)\,dE}{\int E(-\partial f/\partial E)\,dE}.$$

The last step is integration by parts.

I use $m=0.19$ electron masses in the plane and $m_z=0.916$ across it. With depletion density $N_d=10^{12}$ cm⁻² and electron density $n$, $b$ minimizes the energy per electron

$$\frac{\hbar^2b^2}{8m_z}+\frac{e^2}{\epsilon_0\epsilon_sb}\left(3N_d+\frac{33}{32}n\right),$$

whose terms are the kinetic energy, the energy in the field that ends on the depletion charge, and the energy of the field from the gate that ends on the electrons themselves. The result is $b=1.82$ nm⁻¹, a mean depth $3/b=1.64$ nm.

At 40 meV the rates are $2.06\times10^{12}$ s⁻¹ in A and $1.00\times10^{12}$ s⁻¹ in B. The mobilities limited by remote charge alone are about 11,000 and 22,500 cm²/Vs, a ratio of 2.05. The squared long-wave ratio would be $1.667^2=2.78$; collisions at finite $q$ sample the smaller ratios in the table.

**Q:** How much of the 2.05 comes from each layer?

**A:** The division depends on the order in which the layers are changed. Start from B and thin the SiO2 to 0.50 nm, keeping 1.538 nm of HfO2. The EOT falls to 0.80 nm and the mobility to about 14,500 cm²/Vs, a factor of 1.55. Then thicken the HfO2 to 2.564 nm: the EOT returns to 1.00 nm, and the mobility falls by another factor of 1.32. Their product is 2.05.

That second factor comes from moving the gate away from the charge. If the gate is distant in both stacks, their mobility ratio is 1.44.

**Q:** Suppose the interface is free of charge. Does equal EOT then give equal remote scattering?

**A:** Not from HfO2's polar vibrations. Take one transverse mode with $\hbar\omega_T=20$ meV, a high-frequency permittivity $\epsilon_\infty=5$, and

$$\epsilon_2(\omega)=\epsilon_\infty+(20-\epsilon_\infty)\frac{\omega_T^2}{\omega_T^2-\omega^2}.$$

Without electron screening, a free vibration whose potential reaches the channel requires $X+\epsilon_sW=0$. This expression is linear in $\epsilon_2$, so at each $q$ one value $\epsilon_*$ satisfies it:

$$\epsilon_*=-\tanh(qt_2)\frac{\epsilon_1s+\epsilon_sc}{c+(\epsilon_s/\epsilon_1)s},\qquad
\omega^2=\omega_T^2\frac{20-\epsilon_*}{\epsilon_\infty-\epsilon_*}.$$

Let this mode have coordinate $u$, elastic energy $\tfrac12\kappa u^2$ per area, and averaged channel potential $\gamma u$. A test charge $\sigma$ spread like the electrons adds energy $\sigma\gamma u$. The minimum is $u=-\sigma\gamma/\kappa$, so the lattice changes the potential per charge by $-\gamma^2/\kappa$. That change is $G_0-G_\infty$, the difference of $G$ between static and high-frequency $\epsilon_2$. An oscillator holds half its mean energy as elastic energy, so $\kappa\langle u^2\rangle=(\hbar\omega/2)\coth(\hbar\omega/2k_BT)$. The potential power is

$$\gamma^2\langle u^2\rangle=\frac{\hbar\omega}2\coth\frac{\hbar\omega}{2k_BT}\,(G_\infty-G_0).$$

At $q=0.5$ nm⁻¹ the mode energies are 30.6 meV in A and 32.5 meV in B, and A has 1.40 times the power from this HfO2 mode. The polar vibrations of SiO2, which is thicker in B, are left out, so this is not the ratio of the total phonon power.

**Q:** Why a smaller ratio than for charges?

**A:** The long-wave limit without electron screening shows it. Here $1/[q(\epsilon_s+Y)]\to t_1/\epsilon_1+t_2/\epsilon_2$, so

$$G_\infty-G_0\to\frac{t_2}{\epsilon_0}\left(\frac1{\epsilon_\infty}-\frac1{20}\right).$$

Both mode energies approach $20\sqrt{20/5}=40$ meV. Phonon power therefore scales as $t_2$, with ratio 1.67, whereas the power from interface charge scales as $t_2^2$, with ratio 2.78. In this limit the displacement field that could link the HfO2 slices vanishes, so they fluctuate independently and their variances add. A charge sheet instead has its whole field integrated across the HfO2 before squaring.

This compares potentials, not phonon-limited mobilities. If the electrons follow the lattice statically, each $G$ is replaced by $G/(1+e^2\Pi G)$, and the ratio of the resulting differences at $q=0.5$ nm⁻¹ is 1.42. For long waves this screening lowers the ratio below 1.67, because A's larger $G_\infty$ is screened more strongly. Their actual response at the phonon frequency is not treated.

**Q:** Would I see a factor of two in a real transistor?

**A:** Not in total mobility, with these numbers. The layer thicknesses are in the range of scaled HfO2 transistors, and the material parameters are rough typical values. Measured electron mobilities in such devices are roughly a few hundred cm²/Vs, so 11,000 and 22,500 are far from typical totals. Suppose all other scattering gives 200 cm²/Vs, and add inverse mobilities, itself an approximation. The totals are 196 and 198 cm²/Vs, a difference of about 1%. Adding the rates at each energy instead gives between 1% and 7% as the other relaxation time is varied from $\propto E$ to $\propto 1/E$. In this example remote charge is a minor limit. It matters more with fewer electrons or more charge: at $10^{12}$ electrons/cm² and $N=3\times10^{13}$ cm⁻², adding inverse mobilities already gives a difference of 11%.

Of the changes tried below, an imperfect metal alters the ratio most. A screening length $\lambda=0.05$ nm in the gate, with background permittivity 1, reduces the mobility ratio from 2.05 to 1.65. For long waves it adds $\lambda$ to both lever arms $t_2/\epsilon_2$, changing $0.1282/0.0769=1.67$ into $0.1782/0.1269=1.40$. It adds equally to both total EOTs, so the capacitances remain equal.

The single subband is also an idealization. A triangular-well estimate puts 73% of the electrons in it and 23% in the other four valleys; a self-consistent well gives 62% and 31%. With five subbands sharing the screening and scattering kept within each subband, the lowest one's mobilities drop to about 7,700 and 15,900 cm²/Vs, still a ratio of 2.05. Treating all electrons as belonging to those valleys, with their elliptical in-plane mass replaced by its geometric mean, gives a ratio of 2.09; operation at 400 K gives 2.07. The Born parameter $mU/2\hbar^2$, which measures part of the second-order amplitude relative to the first, is 0.22 for A at 40 meV with $U$ taken at $q=k$, and 0.36 as $q\to0$. Solving the single-charge scattering problem exactly moves the mobilities by 3–6% and the ratio to 2.01 or 2.09, according to the sign of the charge. The absolute mobilities are therefore estimates. For an ideal metal gate and the stated layer parameters, the ratio changes by only a few per cent under these variations; the imperfect gate above lowers it by about 20%.

Tunnelling does not compete with scattering here: leaving out the mean field of the remote charge, estimated escape rates are $2\times10^5$ s⁻¹ in A and $3\times10^6$ s⁻¹ in B, for barriers of 3.1 and 1.5 eV and tunnelling masses of 0.5 and 0.2 in SiO2 and HfO2. They depend strongly on the masses: an HfO2 mass of 0.08 gives about $2\times10^7$ and $4\times10^7$ s⁻¹, still far below the scattering rates. With the same omission, the oxide fields are 2.8 MV/cm in SiO2 and 0.5 MV/cm in HfO2, the former well below a rough SiO2 breakdown field of 10 MV/cm. At fixed channel densities the remote charge would raise or lower the HfO2 field by about 0.45 MV/cm, according to its sign.

**Q:** So at fixed EOT I should choose the thicker interlayer?

**A:** For remote-charge scattering, yes, if both stacks have the same charge density at the SiO2/HfO2 interface and the channel conditions are held fixed. Processing may break that condition. Since $\mu\propto1/N$ in this model, B loses its advantage once its interface holds more than about twice A's charge, or about 1.65 times with the imperfect gate. B's thinner HfO2 also gives the larger tunnelling estimate. To compare remote-charge scattering you need the individual thicknesses and the charge in each stack; the capacitance supplies neither. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
EOT 1.00 nm; e(Si,SiO2,HfO2) 11.7, 3.9, 20.0
A: SiO2 0.50 nm, HfO2 2.564 nm
B: SiO2 0.70 nm, HfO2 1.538 nm
A: capacitance 3.453 uF/cm2; flat-band shift 116.0 mV
B: capacitance 3.453 uF/cm2; flat-band shift 69.6 mV
Temperature 300 K; electron density 5.0e+12 cm^-2
Depletion, remote charges 1.0e+12, 5.0e+12 cm^-2
Si transverse, longitudinal mass 0.190, 0.916 m0
Fermi energy above subband 22.4 meV
Fang-Howard b 1.824 nm^-1; mean depth 1.645 nm
Long-wave potential ratio A/B 1.667
q nm^-1 | screened U_A, U_B eV nm^2 | A/B | bare A/B | exp(q dt1)
0.1 | 0.2753, 0.1665 | 1.654 | 1.648 | 1.020
0.3 | 0.2217, 0.1412 | 1.570 | 1.554 | 1.062
0.6 | 0.1289, 0.0900 | 1.432 | 1.420 | 1.127
0.9 | 0.0695, 0.0507 | 1.371 | 1.367 | 1.197
At 40 meV: k 0.447 nm^-1; A rate 2.063e+12 s^-1
At 40 meV: B rate 9.984e+11 s^-1
Remote-charge mobility A 10954.8 cm2/Vs
Remote-charge mobility B 22504.0 cm2/Vs
Mobility ratio B/A 2.054
Mixed stack: SiO2 0.50, HfO2 1.538 nm
Mixed-stack EOT 0.80 nm; mobility 14508.2 cm2/Vs
B/mixed (SiO2 only) 1.551; mixed/A (HfO2 only) 1.324
Mobility ratio B/A with distant gate 1.443
HfO2 phonon: TO 20.0 meV; high-frequency e 5.0
A, q=0.5 nm^-1: phonon 30.55 meV; power 0.0033 V2 nm2
B, q=0.5 nm^-1: phonon 32.45 meV; power 0.0024 V2 nm2
Phonon power A/B, q=0.5 nm^-1 1.400
Static-screened lattice response A/B 1.423
Long-wave phonon power A/B 1.666
Neglect: lowest-subband occupation 73.1 %
Neglect: fourfold-ladder occupation 22.9 %
Fourfold ladder alone: mobility ratio B/A 2.090
At 400 K: mobility ratio B/A 2.070
Gate screening 0.05 nm: mobility ratio B/A 1.654
Born parameter for A at 40 meV 0.216
SiO2 field 2.78 MV/cm; HfO2 field 0.54 MV/cm
Tunnel barriers SiO2, HfO2 3.1, 1.5 eV
Tunnel masses SiO2, HfO2 0.5, 0.2 m0
Tunnel escape A, B 2.4e+05, 3.1e+06 s^-1
```
